# Why In–C Bonds Are Weaker than Ga–C Bonds: An Overlap Model: a numerical check

```python
# Result under test: the In-C bond is weaker than the Ga-C bond, and in a
# two-orbital model with coupling H = K*e*S the bonding gain is smaller for In.
#   S  : overlap of metal sp2 hybrid and carbon sp3 hybrid
#   eM, eC : hybrid levels, e = (eM+eC)/2 ; K : proportionality constant
#   W  : 2*(eC - E), E = lower root of the two-orbital secular equation
# Independent roads: quadrature for S, matrix diagonalization for W,
# molecular Fock matrices for the coupling, PBE0 for the bond energies.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, dft

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
K_MODEL = 1.75
METALS = ("Ga", "In")
MH_LENGTH = {"Ga": 1.57, "In": 1.73}
SCAN_CENTRE = {"Ga": 1.98, "In": 2.18}
DEEP_CORES = {"Ga": 10, "In": 5}   # metal s,p cores plus carbon 1s
SCAN_STEP = 0.08


def basis_of(symbol, size=1.0):
    """def2-SVP basis with every length multiplied by size."""
    shells = gto.basis.load("def2-svp", symbol)
    return [[sh[0]] + [[row[0] / size**2] + list(row[1:]) for row in sh[1:]]
            for sh in shells]


def make_molecule(atoms, spin, unit="Angstrom"):
    symbols = {a[0] for a in atoms}
    ecp = {"In": "def2-svp"} if "In" in symbols else {}
    return gto.M(atom=atoms, basis={s: basis_of(s) for s in symbols},
                 ecp=ecp, spin=spin, unit=unit, verbose=0)


def bare_atom(symbol, size=1.0, z=0.0):
    """Carrier of basis functions only; z in bohr."""
    return gto.M(atom=[[symbol, (0.0, 0.0, z)]],
                 basis={symbol: basis_of(symbol, size)}, unit="Bohr",
                 spin=gto.charge(symbol) % 2, verbose=0)


def atomic_hybrid(symbol, spin, p_weight):
    """Valence hybrid of the free atom: s part, p_z part, level, rms radius."""
    mol = make_molecule([[symbol, (0.0, 0.0, 0.0)]], spin)
    mf = scf.UHF(mol)
    mf.max_cycle = 150
    mf.kernel()
    assert mf.converged
    ang = []
    for b in range(mol.nbas):
        l = mol.bas_angular(b)
        ang += [l] * ((2 * l + 1) * mol.bas_nctr(b))
    ang = np.array(ang)
    s_index = np.where(ang == 0)[0]
    p_index = np.where(ang == 1)[0].reshape(-1, 3)
    n_beta = mol.nelec[1]
    overlap = mol.intor("int1e_ovlp")
    s_vec = np.zeros(mol.nao)
    p_vec = np.zeros(mol.nao)
    s_vec[s_index] = mf.mo_coeff[0][s_index, n_beta - 1]
    left, sing, _ = np.linalg.svd(mf.mo_coeff[0][:, n_beta][p_index])
    p_vec[p_index[:, 2]] = left[:, 0] * sing[0]
    for vec in (s_vec, p_vec):
        norm = vec @ overlap @ vec
        assert norm > 0.97          # the orbital really is s or p
        vec /= np.sqrt(norm)
    if s_vec @ mol.intor("int1e_r")[2] @ p_vec < 0:
        p_vec = -p_vec              # s + p_z now points along +z
    e_s = 0.5 * (mf.mo_energy[0][n_beta - 1] + mf.mo_energy[1][n_beta - 1])
    e_p = mf.mo_energy[0][n_beta]
    r2 = mol.intor("int1e_r2")
    mean_r2 = ((1 - p_weight) * (s_vec @ r2 @ s_vec)
               + p_weight * (p_vec @ r2 @ p_vec))
    return {"s": np.sqrt(1 - p_weight) * s_vec,
            "p": np.sqrt(p_weight) * p_vec,
            "level": ((1 - p_weight) * e_s + p_weight * e_p) * HARTREE,
            "radius": np.sqrt(mean_r2) * BOHR}


hyb = {m: atomic_hybrid(m, 1, 2 / 3) for m in METALS}
hyb["C"] = atomic_hybrid("C", 2, 3 / 4)
carbon_vec = hyb["C"]["s"] - hyb["C"]["p"]       # points to the metal


def hybrid_overlap(metal, distance, metal_size=1.0, carbon_size=1.0):
    a = bare_atom(metal, metal_size)
    b = bare_atom("C", carbon_size, distance / BOHR)
    cross = gto.intor_cross("int1e_ovlp", a, b)
    return (hyb[metal]["s"] + hyb[metal]["p"]) @ cross @ carbon_vec


def overlap_by_quadrature(metal, distance):
    """Same overlap from point values in prolate spheroidal coordinates."""
    half = distance / BOHR / 2
    x, wx = np.polynomial.legendre.leggauss(140)
    xi, wxi = 1 + 7.5 * (x + 1), 7.5 * wx
    XI, ETA = np.meshgrid(xi, x, indexing="ij")
    rho = half * np.sqrt((XI**2 - 1) * (1 - ETA**2))
    z = half * (1 + XI * ETA)
    pts = np.stack([rho.ravel(), 0 * rho.ravel(), z.ravel()], axis=1)
    weight = 2 * np.pi * half**3 * np.outer(wxi, wx) * (XI**2 - ETA**2)
    fa = bare_atom(metal).eval_gto("GTOval_sph", pts)
    fb = bare_atom("C", 1.0, 2 * half).eval_gto("GTOval_sph", pts)
    value_a = fa @ (hyb[metal]["s"] + hyb[metal]["p"])
    return np.sum(weight.ravel() * value_a * (fb @ carbon_vec))


def methyl(z0, angle_deg, ch):
    t = np.radians(angle_deg)
    atoms = [["C", (0.0, 0.0, z0)]]
    for phi in np.radians([90.0, 210.0, 330.0]):
        atoms.append(["H", (ch * np.sin(t) * np.cos(phi),
                            ch * np.sin(t) * np.sin(phi),
                            z0 - ch * np.cos(t))])
    return atoms


def metal_hydride(metal):
    d = MH_LENGTH[metal]
    x, z = d * np.sin(np.radians(120)), d * np.cos(np.radians(120))
    return [[metal, (0.0, 0.0, 0.0)]], [["H", (x, 0.0, z)], ["H", (-x, 0.0, z)]]


def whole_molecule(metal, distance):
    centre, hydrogens = metal_hydride(metal)
    return make_molecule(centre + methyl(distance, 110.0, 1.09) + hydrogens, 0)


def run_hf(mol, guess=None):
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def run_pbe0(hf):
    ks = dft.UKS(hf.mol) if hf.mol.spin else dft.RKS(hf.mol)
    ks.xc = "pbe0"
    ks._eri = hf._eri
    ks.conv_tol = 1e-7
    grid = {"Ga": (75, 302), "In": (75, 302), "C": (40, 194), "H": (40, 194)}
    ks.grids.atom_grid = {a: grid[a] for a in set(hf.mol.elements)}
    ks.kernel(dm0=hf.make_rdm1())
    assert ks.converged
    return ks.e_tot


def molecular_coupling(metal, mf):
    """Fock coupling of the two hybrids (eV) and its effective K."""
    S, F = mf.get_ovlp(), mf.get_fock()
    core = mf.mo_coeff[:, :DEEP_CORES[metal]]
    n_m, n_c = len(hyb[metal]["s"]), len(carbon_vec)
    pair = np.zeros((S.shape[0], 2))
    pair[:n_m, 0] = hyb[metal]["s"] + hyb[metal]["p"]
    pair[n_m:n_m + n_c, 1] = carbon_vec
    pair -= core @ (core.T @ S @ pair)
    pair /= np.sqrt(np.diag(pair.T @ S @ pair))
    s2, f2 = pair.T @ S @ pair, pair.T @ F @ pair
    k_eff = f2[0, 1] / (s2[0, 1] * 0.5 * (f2[0, 0] + f2[1, 1]))
    return f2[0, 1] * HARTREE, k_eff


def gain_matrix(e_m, e_c, s, k):
    h = k * 0.5 * (e_m + e_c) * s
    root = eigh([[e_m, h], [h, e_c]], [[1, s], [s, 1]], eigvals_only=True)[0]
    return 2 * (e_c - root)


def gain_formula(e_m, e_c, s, k):
    v = s * abs(k * 0.5 * (e_m + e_c) - e_c)
    a, b = 1 - s**2, e_m - e_c + 2 * v * s
    return 2 * (-b + np.sqrt(b**2 + 4 * a * v**2)) / (2 * a)


# Methyl radical: planar, and frozen in the shape it has in the molecule
flat_hf = run_hf(make_molecule(methyl(0.0, 90.0, 1.08), 1))
bent_hf = run_hf(make_molecule(methyl(0.0, 110.0, 1.09), 1))
flat_pbe0, bent_pbe0 = run_pbe0(flat_hf), run_pbe0(bent_hf)

length, zero_point, d_hf, d_pbe0, coupling, k_eff, k_scan = ({} for _ in range(7))
for m in METALS:
    grid_r = SCAN_CENTRE[m] + SCAN_STEP * np.array([-1.0, 0.0, 1.0])
    energies, guess, k_scan[m] = [], None, []
    for r in grid_r:
        mf = run_hf(whole_molecule(m, r), guess)
        guess = mf.make_rdm1()
        energies.append(mf.e_tot)
        k_scan[m].append(molecular_coupling(m, mf)[1])
    c2, c1, _ = np.polyfit(grid_r - SCAN_CENTRE[m],
                           np.array(energies) - energies[1], 2)
    length[m] = SCAN_CENTRE[m] - c1 / (2 * c2)
    assert c2 > 0 and abs(length[m] - SCAN_CENTRE[m]) < SCAN_STEP
    mf = run_hf(whole_molecule(m, length[m]), guess)
    assert mf.e_tot < min(energies) + 2e-5
    coupling[m], k_eff[m] = molecular_coupling(m, mf)
    masses = mf.mol.atom_mass_list(isotope_avg=True)
    m_c = masses[1:5].sum()
    m_m = masses.sum() - m_c
    mu = m_c * m_m / (m_c + m_m) * const.atomic_mass
    stiffness = 2 * c2 * HARTREE * const.e / 1e-20
    zero_point[m] = 0.5 * const.hbar * np.sqrt(stiffness / mu) / const.e
    centre, hydrogens = metal_hydride(m)
    frag = run_hf(make_molecule(centre + hydrogens, 1))
    d_hf[m] = (frag.e_tot + flat_hf.e_tot - mf.e_tot) * HARTREE
    d_pbe0[m] = (run_pbe0(frag) + flat_pbe0 - run_pbe0(mf)) * HARTREE

S = {m: hybrid_overlap(m, length[m]) for m in METALS}
S_quad = {m: overlap_by_quadrature(m, length[m]) for m in METALS}
S_in_short = hybrid_overlap("In", length["Ga"])
S_ga_long = hybrid_overlap("Ga", length["In"])
stretch = length["In"] / length["Ga"]
S_scaled = hybrid_overlap("Ga", stretch * length["Ga"], metal_size=stretch)
S_shrunk = hybrid_overlap("Ga", length["Ga"], carbon_size=1 / stretch)
e_c = hyb["C"]["level"]
lev = {m: hyb[m]["level"] for m in METALS}
W = {m: gain_matrix(lev[m], e_c, S[m], K_MODEL) for m in METALS}
W_overlap_only = gain_matrix(lev["Ga"], e_c, S["In"], K_MODEL)
W_level_only = gain_matrix(lev["In"], e_c, S["Ga"], K_MODEL)

# Tests
for m in METALS:
    assert abs(S[m] - S_quad[m]) < 1e-3      # quadrature near sharp cores
    assert lev[m] > e_c
    for k in (1.5, 1.75, 2.0):
        assert k * 0.5 * (lev[m] + e_c) < e_c
        assert abs(gain_matrix(lev[m], e_c, S[m], k)
                   - gain_formula(lev[m], e_c, S[m], k)) < 1e-8
    small = 0.01                             # weak-overlap limit, 2 v^2 / D
    v = small * abs(K_MODEL * 0.5 * (lev[m] + e_c) - e_c)
    limit = 2 * v**2 / (lev[m] - e_c)
    assert abs(gain_matrix(lev[m], e_c, small, K_MODEL) / limit - 1) < 0.01
assert abs(S_scaled - S_shrunk) < 1e-8
assert S_scaled < S["Ga"]
assert hyb["In"]["radius"] > hyb["Ga"]["radius"]
assert length["In"] > length["Ga"]
assert 0 < S["In"] < S["Ga"]
assert lev["In"] > lev["Ga"]
for k in (1.5, 1.75, 2.0):
    assert (gain_matrix(lev["In"], e_c, S["In"], k)
            < gain_matrix(lev["Ga"], e_c, S["Ga"], k))
assert abs(coupling["In"]) < abs(coupling["Ga"])
assert abs(k_eff["In"] / k_eff["Ga"] - 1) < 0.15
assert d_pbe0["In"] < d_pbe0["Ga"]

# Numbers for the text
print(f"K of the model: {K_MODEL}")
print(f"C sp3 level: {e_c:.2f} eV, rms radius {hyb['C']['radius']:.3f} angstrom")
for m in METALS:
    print(f"{m}: M-H length (input) {MH_LENGTH[m]:.2f} angstrom")
    print(f"{m}: sp2 level {lev[m]:.2f} eV")
    print(f"{m}: sp2 rms radius {hyb[m]['radius']:.3f} angstrom")
    print(f"{m}: M-C length, HF {length[m]:.3f} angstrom")
    print(f"{m}: overlap S {S[m]:.4f}, by quadrature {S_quad[m]:.4f}")
    print(f"{m}: level gap D {lev[m] - e_c:.2f} eV")
    print(f"{m}: v = S|K e - eC| "
          f"{S[m] * abs(K_MODEL * (lev[m] + e_c) / 2 - e_c):.3f} eV")
    print(f"{m}: model gain W {W[m]:.3f} eV")
    print(f"{m}: Fock coupling in molecule {coupling[m]:.2f} eV")
    print(f"{m}: effective K {k_eff[m]:.3f}, over scan "
          f"{min(k_scan[m]):.3f} to {max(k_scan[m]):.3f}")
    print(f"{m}: bond energy HF {d_hf[m]:.3f} eV, PBE0 {d_pbe0[m]:.3f} eV")
    print(f"{m}: M-C stretch zero-point energy {zero_point[m]:.4f} eV")
print(f"radius ratio In/Ga: {hyb['In']['radius'] / hyb['Ga']['radius']:.3f}")
print(f"bond length ratio In/Ga: {stretch:.3f}")
print(f"overlap, In orbital at Ga-C length: {S_in_short:.4f}")
print(f"overlap, Ga orbital at In-C length: {S_ga_long:.4f}")
print(f"overlap, Ga orbital and length both stretched: {S_scaled:.4f}")
print(f"overlap, carbon shrunk instead: {S_shrunk:.4f}")
print(f"overlap ratio In/Ga: {S['In'] / S['Ga']:.4f}")
print(f"W with only the overlap changed to In: {W_overlap_only:.3f} eV")
print(f"W with only the level changed to In: {W_level_only:.3f} eV")
print(f"fall of W, Ga to In: {W['Ga'] - W['In']:.3f} eV")
for k in (1.5, 2.0):
    pair = [gain_matrix(lev[m], e_c, S[m], k) for m in METALS]
    print(f"W at K = {k}: Ga {pair[0]:.3f} eV, In {pair[1]:.3f} eV")
diff = d_pbe0["Ga"] - d_pbe0["In"]
diff_hf = d_hf["Ga"] - d_hf["In"]
kj = const.e * const.N_A / 1000
print(f"bond energy difference Ga-In: PBE0 {diff:.3f} eV, HF {diff_hf:.3f} eV")
print(f"PBE0 bond energies: Ga {d_pbe0['Ga'] * kj:.0f} kJ/mol, "
      f"In {d_pbe0['In'] * kj:.0f} kJ/mol")
print(f"methyl flattening energy, PBE0: {(bent_pbe0 - flat_pbe0) * HARTREE:.3f} eV")
print(f"zero-point change of the difference: "
      f"{zero_point['In'] - zero_point['Ga']:.4f} eV")
T_GROWTH = 700.0
kT = const.k * T_GROWTH / const.e
print(f"temperature {T_GROWTH:.0f} K, kT {kT:.4f} eV")
print(f"rate ratio In/Ga, equal prefactors: {np.exp(diff / kT):.3g}")
print(f"equal-rate temperature ratio In/Ga: {d_pbe0['In'] / d_pbe0['Ga']:.3f}")
print("no test failed")
```

It prints:

```
K of the model: 1.75
C sp3 level: -13.70 eV, rms radius 0.980 angstrom
Ga: M-H length (input) 1.57 angstrom
Ga: sp2 level -7.72 eV
Ga: sp2 rms radius 1.763 angstrom
Ga: M-C length, HF 1.997 angstrom
Ga: overlap S 0.5952, by quadrature 0.5952
Ga: level gap D 5.98 eV
Ga: v = S|K e - eC| 3.001 eV
Ga: model gain W 1.779 eV
Ga: Fock coupling in molecule -13.16 eV
Ga: effective K 1.950, over scan 1.835 to 2.030
Ga: bond energy HF 2.335 eV, PBE0 3.392 eV
Ga: M-C stretch zero-point energy 0.0372 eV
In: M-H length (input) 1.73 angstrom
In: sp2 level -7.21 eV
In: sp2 rms radius 1.949 angstrom
In: M-C length, HF 2.197 angstrom
In: overlap S 0.5483, by quadrature 0.5483
In: level gap D 6.48 eV
In: v = S|K e - eC| 2.521 eV
In: model gain W 1.309 eV
In: Fock coupling in molecule -11.90 eV
In: effective K 2.135, over scan 2.019 to 2.218
In: bond energy HF 1.756 eV, PBE0 2.802 eV
In: M-C stretch zero-point energy 0.0324 eV
radius ratio In/Ga: 1.106
bond length ratio In/Ga: 1.100
overlap, In orbital at Ga-C length: 0.5689
overlap, Ga orbital at In-C length: 0.5584
overlap, Ga orbital and length both stretched: 0.5479
overlap, carbon shrunk instead: 0.5479
overlap ratio In/Ga: 0.9211
W with only the overlap changed to In: 1.597 eV
W with only the level changed to In: 1.466 eV
fall of W, Ga to In: 0.470 eV
W at K = 1.5: Ga 0.507 eV, In 0.304 eV
W at K = 2.0: Ga 3.368 eV, In 2.660 eV
bond energy difference Ga-In: PBE0 0.590 eV, HF 0.579 eV
PBE0 bond energies: Ga 327 kJ/mol, In 270 kJ/mol
methyl flattening energy, PBE0: 0.301 eV
zero-point change of the difference: -0.0048 eV
temperature 700 K, kT 0.0603 eV
rate ratio In/Ga, equal prefactors: 1.77e+04
equal-rate temperature ratio In/Ga: 0.826
no test failed
```
